# How much gallium vapour pressure does GaAs growth need?: verification in Python

```python
"""
Result under test: the gallium pressure needed for GaAs growth at rate G is
    p = G n sqrt(2 pi m k T) (R^2 + L^2) / R^2
n: Ga atoms per volume of GaAs; m: Ga atomic mass; T: vapour temperature;
R: radius of the circular cell mouth; L: distance from mouth to wafer.
This demanded pressure is compared with the equilibrium pressure of liquid Ga.
All internal quantities are in SI units. Material data are rough values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = sc.k
mass_ga = 69.72 * sc.atomic_mass
lattice = 0.565e-9
growth = 1e-6 / 3600
temp_cell = 1250.0
area = 5e-4
distance = 0.12
radius = np.sqrt(area / np.pi)
wafer_radius = 0.025
temp_wafer = 853.0
tilt = np.radians(30)
recess = 0.05
diameter_atom = 0.4e-9
temp_ref, pressure_ref = 1310.0, 1.0
heat = 2.7 * sc.e

density_ga = 4 / lattice**3
flux_needed = growth * density_ga


def effusion(p, T):
    return p / np.sqrt(2 * np.pi * mass_ga * k * T)


def pressure_needed(T):
    view = radius**2 / (radius**2 + distance**2)
    return flux_needed * np.sqrt(2 * np.pi * mass_ga * k * T) / view


def pressure_sat(T):
    return pressure_ref * np.exp(-heat / k * (1 / T - 1 / temp_ref))


def arrival_by_definition(p, T, mouth_radius, offset=0.0, angle=0.0):
    """Maxwell speed integral times a sum over elements of the mouth."""
    speed_unit = np.sqrt(2 * k * T / mass_ga)
    moment = quad(lambda x: x**3 * np.exp(-x * x), 0, 10)[0]
    per_angle = p / (k * T) * speed_unit * moment / np.pi**1.5
    count = 240
    rho = (np.arange(count) + 0.5) * mouth_radius / count
    phi = (np.arange(count) + 0.5) * 2 * np.pi / count
    rr, ff = np.meshgrid(rho, phi, indexing="ij")
    dx = offset - rr * np.cos(ff)
    dy = -rr * np.sin(ff)
    r = np.sqrt(dx**2 + dy**2 + distance**2)
    cos_source = distance / r
    cos_wafer = (dx * np.sin(angle) + distance * np.cos(angle)) / r
    d_area = rr * (mouth_radius / count) * (2 * np.pi / count)
    return per_angle * np.sum(cos_source * cos_wafer / r**2 * d_area)


# Demanded pressure, tested by computing the growth rate from kinetics.
p_disc = pressure_needed(temp_cell)
p_point = (flux_needed * np.pi * distance**2 / area
           * np.sqrt(2 * np.pi * mass_ga * k * temp_cell))
arrival = arrival_by_definition(p_disc, temp_cell, radius)
growth_check = arrival / density_ga
assert abs(growth_check / growth - 1) < 1e-4
assert 0.055 < p_disc < 0.065
assert abs(p_point / p_disc - 1) < 0.02

# Atom density from a rough mass density (5.3 g/cm^3) and the molar mass.
density_from_mass = 5300 / ((69.72 + 74.92) * sc.atomic_mass)
assert abs(density_from_mass / density_ga - 1) < 0.01

# Vapour curve, tested by integrating the Clausius-Clapeyron equation.
curve = solve_ivp(lambda T, y: [heat * y[0] / (k * T**2)],
                  (temp_ref, temp_cell), [pressure_ref],
                  rtol=1e-9, atol=1e-12)
p_equilibrium = pressure_sat(temp_cell)
assert abs(curve.y[0, -1] / p_equilibrium - 1) < 1e-6
growth_sat = arrival_by_definition(p_equilibrium, temp_cell,
                                   radius) / density_ga
assert growth_sat > 3 * growth


def running_temperature(factor):
    return brentq(lambda T: pressure_sat(T) - factor * pressure_needed(T),
                  1000, 1400)


temp_run = running_temperature(1.0)
sensitivity = heat / (k * temp_run**2) - 1 / (2 * temp_run)
rate_up, rate_down = [
    arrival_by_definition(pressure_sat(T), T, radius)
    for T in (temp_run + 0.5, temp_run - 0.5)]
assert abs(np.log(rate_up / rate_down) / sensitivity - 1) < 1e-3

# Mouth area with which a saturated cell at 1250 K gives the wanted rate.
view_small = flux_needed / effusion(p_equilibrium, temp_cell)
area_small = np.pi * distance**2 * view_small / (1 - view_small)
arrival_small = arrival_by_definition(p_equilibrium, temp_cell,
                                      np.sqrt(area_small / np.pi))
assert abs(arrival_small / flux_needed - 1) < 1e-4

# Tilt of the wafer and fall of flux toward its edge.
tilt_ratio = arrival_by_definition(p_disc, temp_cell, radius,
                                   angle=tilt) / arrival
assert abs(tilt_ratio - np.cos(tilt)) < 1e-4
edge_ratio = arrival_by_definition(p_disc, temp_cell, radius,
                                   offset=wafer_radius) / arrival
edge_cos4 = (1 + (wafer_radius / distance)**2)**-2
assert abs(edge_ratio - edge_cos4) < 0.003

# Recessed melt: trace the view from the wafer back into the crucible.
# Diffuse walls are followed until the walk meets the melt or the mouth.
rng = np.random.default_rng(7)
walks = 400000
sin2_mouth = radius**2 / (radius**2 + distance**2)
sin2 = sin2_mouth * (1 - rng.random(walks))
depth = radius * np.sqrt((1 - sin2) / sin2) - distance
direct = np.mean(depth >= recess)
hits = np.count_nonzero(depth >= recess)
depth = depth[depth < recess]
while depth.size:
    spread = np.sqrt(rng.random(depth.size))
    turn = 2 * np.pi * rng.random(depth.size)
    along, around = spread * np.cos(turn), spread * np.sin(turn)
    normal = np.sqrt(1 - spread**2)
    depth = depth + along * 2 * radius * normal / (normal**2 + around**2)
    hits += np.count_nonzero(depth >= recess)
    depth = depth[(depth > 0) & (depth < recess)]
recess_ratio = hits / walks
recess_error = np.sqrt(recess_ratio * (1 - recess_ratio) / walks)

# The same reduction from the deterministic exchange between wall rings.
rings = 500
edges = np.linspace(0, recess, rings + 1)
mid = (edges[1:] + edges[:-1]) / 2
gap = np.abs(mid[:, None] - mid[None, :]) / (2 * radius)
kernel = 1 - gap * (2 * gap**2 + 3) / (2 * (gap**2 + 1)**1.5)
kernel *= recess / rings / (2 * radius)
to_melt = (recess - mid) / (2 * radius)
from_melt = (to_melt**2 + 0.5) / np.sqrt(to_melt**2 + 1) - to_melt
wall = np.linalg.solve(np.eye(rings) - kernel, from_melt)
sin2_edges = radius**2 / (radius**2 + (distance + edges)**2)
ring_ratio = (sin2_edges[-1] + np.sum(wall * -np.diff(sin2_edges)))
ring_ratio /= sin2_mouth
# Tolerance: about five statistical standard errors of the random walk.
assert abs(ring_ratio - recess_ratio) < 0.004
direct_formula = sin2_edges[-1] / sin2_mouth
assert abs(direct - direct_formula) < 0.004

factor_both = 1 / (np.cos(tilt) * recess_ratio)
temp_both = running_temperature(factor_both)
assert temp_both < temp_cell

# Collisions in the vapour; sqrt(2) is the mean relative speed ratio.
v1, v2 = rng.normal(size=(2, 400000, 3))
relative = np.mean(np.linalg.norm(v1 - v2, axis=1))
relative /= np.mean(np.linalg.norm(v1, axis=1))
assert abs(relative / np.sqrt(2) - 1) < 0.005


def free_path(p):
    return k * temp_cell / (np.sqrt(2) * np.pi * diameter_atom**2 * p)


assert free_path(p_disc) > 5 * 2 * radius
assert free_path(p_equilibrium) > 2 * radius

# Evaporation of pure liquid Ga at wafer temperature as an upper estimate.
loss = effusion(pressure_sat(temp_wafer), temp_wafer) / flux_needed
assert loss < 0.02
nu = effusion(p_disc, temp_cell)
consumption = nu * area * mass_ga * 3600 * 1000


def show(label, value, unit, form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (material data rough)")
show("growth rate", growth * 3600e6, "um/h")
show("GaAs lattice constant", lattice * 1e9, "nm")
show("Ga atomic mass", mass_ga / sc.atomic_mass, "u", ".2f")
show("Ga atomic mass in SI", mass_ga, "kg", ".4g")
show("cell temperature", temp_cell, "K", ".0f")
show("mouth area", area * 1e4, "cm^2")
show("mouth radius", radius * 100, "cm", ".3f")
show("mouth-wafer distance", distance * 100, "cm")
show("reference temperature of Ga vapour curve", temp_ref, "K", ".0f")
show("pressure at reference temperature", pressure_ref, "Pa")
show("heat of vaporization", heat / sc.e, "eV/atom")
print("DEMANDED FLUX AND PRESSURE")
show("Ga density in GaAs", density_ga * 1e-6, "cm^-3", ".3e")
show("Ga density from mass density", density_from_mass * 1e-6,
     "cm^-3", ".3e")
show("arrival flux needed", flux_needed * 1e-4, "cm^-2 s^-1", ".3e")
show("sqrt(2 pi m k T)", np.sqrt(2 * np.pi * mass_ga * k * temp_cell),
     "kg m/s", ".4g")
show("view fraction R^2/(R^2+L^2)", sin2_mouth, "", ".5f")
show("effusion flux at mouth", nu * 1e-4, "cm^-2 s^-1", ".3e")
show("pressure, point source", p_point, "Pa", ".4f")
show("pressure, disc source", p_disc, "Pa", ".4f")
show("pressure, disc source", p_disc / sc.torr, "Torr", ".2e")
show("growth rate from kinetic integrals", growth_check * 3600e6,
     "um/h", ".4f")
show("gallium consumption", consumption, "g/h")
print("SATURATED CELL (rough vapour curve)")
show("equilibrium pressure at 1250 K", p_equilibrium, "Pa", ".2f")
show("equilibrium/demanded pressure", p_equilibrium / p_disc, "", ".1f")
show("growth rate if saturated at 1250 K", growth_sat * 3600e6,
     "um/h", ".1f")
show("running temperature for wanted rate", temp_run, "K", ".0f")
show("demanded pressure at that temperature", pressure_needed(temp_run),
     "Pa", ".4f")
show("rate sensitivity there", sensitivity * 100, "%/K", ".2f")
show("mouth area for saturated 1250 K cell", area_small * 1e4,
     "cm^2", ".2f")
print("NEGLECTED EFFECTS")
show("wafer tilt", np.degrees(tilt), "degrees", ".0f")
show("flux ratio with tilt", tilt_ratio, "", ".3f")
show("wafer radius", wafer_radius * 100, "cm")
show("edge/centre flux, mouth sum", edge_ratio, "", ".3f")
show("edge/centre flux, cos^4 law", edge_cos4, "", ".3f")
show("melt recess", recess * 100, "cm")
show("flux ratio from melt seen directly", direct_formula, "", ".3f")
show("flux ratio with recess, random walk", recess_ratio, "", ".3f")
show("standard error of random walk", recess_error, "", ".4f")
show("flux ratio with recess, wall equation", ring_ratio, "", ".3f")
show("pressure with tilt and recess", p_disc * factor_both, "Pa", ".3f")
show("running temperature with both", temp_both, "K", ".0f")
show("collision diameter", diameter_atom * 1e9, "nm")
show("mean free path at demanded pressure", free_path(p_disc) * 100,
     "cm", ".0f")
show("mean free path if saturated at 1250 K",
     free_path(p_equilibrium) * 100, "cm", ".1f")
show("mouth diameter", 2 * radius * 100, "cm", ".2f")
show("wafer temperature", temp_wafer, "K", ".0f")
show("Ga re-evaporation, upper estimate", loss * 100, "%", ".1f")
print("all good")
```

Running it gives:

```
INPUTS (material data rough)
growth rate: 1 um/h
GaAs lattice constant: 0.565 nm
Ga atomic mass: 69.72 u
Ga atomic mass in SI: 1.158e-25 kg
cell temperature: 1250 K
mouth area: 5 cm^2
mouth radius: 1.262 cm
mouth-wafer distance: 12 cm
reference temperature of Ga vapour curve: 1310 K
pressure at reference temperature: 1 Pa
heat of vaporization: 2.7 eV/atom
DEMANDED FLUX AND PRESSURE
Ga density in GaAs: 2.218e+22 cm^-3
Ga density from mass density: 2.207e+22 cm^-3
arrival flux needed: 6.160e+14 cm^-2 s^-1
sqrt(2 pi m k T): 1.12e-22 kg m/s
view fraction R^2/(R^2+L^2): 0.01093
effusion flux at mouth: 5.635e+16 cm^-2 s^-1
pressure, point source: 0.0625 Pa
pressure, disc source: 0.0631 Pa
pressure, disc source: 4.74e-04 Torr
growth rate from kinetic integrals: 1.0000 um/h
gallium consumption: 0.117 g/h
SATURATED CELL (rough vapour curve)
equilibrium pressure at 1250 K: 0.32 Pa
equilibrium/demanded pressure: 5.0
growth rate if saturated at 1250 K: 5.0 um/h
running temperature for wanted rate: 1173 K
demanded pressure at that temperature: 0.0612 Pa
rate sensitivity there: 2.23 %/K
mouth area for saturated 1250 K cell: 0.99 cm^2
NEGLECTED EFFECTS
wafer tilt: 30 degrees
flux ratio with tilt: 0.866
wafer radius: 2.5 cm
edge/centre flux, mouth sum: 0.920
edge/centre flux, cos^4 law: 0.919
melt recess: 5 cm
flux ratio from melt seen directly: 0.501
flux ratio with recess, random walk: 0.722
standard error of random walk: 0.0007
flux ratio with recess, wall equation: 0.722
pressure with tilt and recess: 0.101 Pa
running temperature with both: 1194 K
collision diameter: 0.4 nm
mean free path at demanded pressure: 38 cm
mean free path if saturated at 1250 K: 7.7 cm
mouth diameter: 2.52 cm
wafer temperature: 853 K
Ga re-evaporation, upper estimate: 0.5 %
all good
```
